# Why Silicon Reflects More Red Light When It Melts: a program that tests the result

```python
"""
Result under test: silicon's red-light reflectivity rises on melting because
its valence electrons lose their bonding gap and respond as damped free
electrons:  eps(E) = 1 + P^2/(W^2 - E^2 - i G E),  R = |(n-1)/(n+1)|^2.
E photon energy, P plasma energy, W bonding-antibonding energy (zero in the
liquid), G collision energy hbar/tau, n = sqrt(eps); all energies in eV.
Fields vary as exp(-i omega t). An atomistic model (Stillinger-Weber dynamics
plus sp3 tight binding) tests gap closure at equal thermostat setting.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HBAR_EV = sc.hbar / sc.e
KB_EV = sc.k / sc.e
MASS_U = 28.0855
T_MELT = 1687.0


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def number_density(density_g_cm3):
    """Atoms per cubic metre."""
    return density_g_cm3 * 1e3 / (MASS_U * sc.atomic_mass)


def plasma_energy(electrons_m3):
    return HBAR_EV * np.sqrt(electrons_m3 * sc.e**2 / (sc.epsilon_0 * sc.m_e))


def collision_energy(plasma, resistivity_uohm_cm):
    rho = resistivity_uohm_cm * 1e-8
    return sc.epsilon_0 * (plasma / HBAR_EV)**2 * rho * HBAR_EV


def permittivity(E, P, W, G):
    return 1 + P**2 / (W**2 - E**2 - 1j * G * E)


def reflectivity(eps):
    n = np.sqrt(complex(eps))
    return abs((n - 1) / (n + 1))**2


# ---------------- optical model and its inputs ----------------
rho_solid, rho_liquid = 2.33, 2.53
resistivity, eps_static = 75.0, 11.7
wavelength = 633.0
E_probe = sc.h * sc.c / (wavelength * 1e-9 * sc.e)
n_liquid = 4 * number_density(rho_liquid)
P_sol = plasma_energy(4 * number_density(rho_solid))
P_liq = plasma_energy(n_liquid)
W_sol = P_sol / np.sqrt(eps_static - 1)
G_liq = collision_energy(P_liq, resistivity)
eps_sol = permittivity(E_probe, P_sol, W_sol, 0.0)
eps_liq = permittivity(E_probe, P_liq, 0.0, G_liq)
R_sol, R_liq = reflectivity(eps_sol), reflectivity(eps_liq)
index_hot = 4.5 + 0.5j
R_hot = reflectivity(index_hot**2)

# Impulse response in time, Fourier transformed, against the closed form.
times = np.linspace(0, 16, 20001)
for W in (0.0, W_sol):
    path = solve_ivp(lambda t, y: [y[1], -G_liq * y[1] - W**2 * y[0]],
                     (0, times[-1]), [0.0, 1.0], t_eval=times,
                     method="DOP853", rtol=1e-10, atol=1e-12)
    spectrum = simpson(path.y[1] * np.exp(1j * E_probe * times), x=times)
    eps_time = 1 + P_liq**2 * spectrum / (-1j * E_probe)
    assert abs(eps_time - permittivity(E_probe, P_liq, W, G_liq)) < 1e-4

# Oscillator strength is the same with and without a gap.
sum_ratios = []
for W in (0.0, W_sol):
    area = quad(lambda E: E * permittivity(E, P_liq, W, G_liq).imag,
                0, np.inf, limit=300)[0]
    sum_ratios.append(area / (np.pi * P_liq**2 / 2))
assert max(abs(np.array(sum_ratios) - 1)) < 1e-5

# Reflectivity of a melt film on hot solid: formula and wave equation.
k0 = 2 * np.pi / wavelength
index_liq = np.sqrt(eps_liq)


def film_formula(d):
    r01 = (1 - index_liq) / (1 + index_liq)
    r12 = (index_liq - index_hot) / (index_liq + index_hot)
    phase = np.exp(2j * k0 * index_liq * d)
    return abs((r01 + r12 * phase) / (1 + r01 * r12 * phase))**2


def film_wave(d):
    wave = solve_ivp(lambda z, y: [y[1], -k0**2 * eps_liq * y[0]], (d, 0),
                     np.array([1.0, 1j * k0 * index_hot], complex),
                     method="DOP853", rtol=1e-10, atol=1e-12)
    field, slope = wave.y[:, -1]
    return abs((1j * k0 * field - slope) / (1j * k0 * field + slope))**2


for d in (5.0, 10.0, 20.0):
    assert abs(film_formula(d) - film_wave(d)) < 1e-6
assert abs(film_wave(150.0) - R_liq) < 1e-5
depth = wavelength / (4 * np.pi * index_liq.imag)

# From the crystal: density alone, damping alone, then W=0 with damping.
R_density = reflectivity(permittivity(E_probe, P_liq, W_sol, 0.0))
R_damping = reflectivity(permittivity(E_probe, P_sol, W_sol, G_liq))
G_same = collision_energy(P_sol, resistivity)
R_gap = reflectivity(permittivity(E_probe, P_sol, 0.0, G_same))
assert abs(R_density - R_sol) < 0.05 and abs(R_damping - R_sol) < 0.05
assert R_gap - R_sol > 0.25
sweep = [(f, reflectivity(permittivity(E_probe, P_liq, f * W_sol, G_liq)))
         for f in (0.75, 0.5, 0.25)]

# Thermal carriers in the solid at the melting point.
gap_hot, mass_e, mass_h, mass_opt = 0.6, 1.1, 0.9, 0.2
band_states = 2 * (2 * np.pi * sc.m_e * sc.k * T_MELT / sc.h**2)**1.5
n_thermal = (band_states * (mass_e * mass_h)**0.75
             * np.exp(-gap_hot / (2 * KB_EV * T_MELT)))
eps_shift = -plasma_energy(n_thermal)**2 / (mass_opt * E_probe**2)
eps_hot = (index_hot**2).real
n_needed = n_thermal * eps_hot / abs(eps_shift)
assert n_thermal < 0.1 * n_needed

# Ultraviolet comparison and size of neglected effects.
E_uv = sc.h * sc.c / (308e-9 * sc.e)
R_uv_sol = reflectivity((5.0 + 3.6j)**2)
R_uv_liq = reflectivity(permittivity(E_uv, P_liq, 0.0, G_liq))
assert 0 < R_uv_liq - R_uv_sol < R_liq - R_hot
k_fermi = (3 * np.pi**2 * n_liquid)**(1 / 3)
v_fermi = sc.hbar * k_fermi / sc.m_e
E_fermi = sc.m_e * v_fermi**2 / (2 * sc.e)
free_path = v_fermi * HBAR_EV / G_liq * 1e9
R_rho = [reflectivity(permittivity(E_probe, P_liq, 0.0,
         collision_energy(P_liq, r))) for r in (60.0, 90.0)]
R_count = []
for electrons in (3, 5):
    P_try = plasma_energy(electrons * number_density(rho_liquid))
    R_count.append(reflectivity(permittivity(
        E_probe, P_try, 0.0, collision_energy(P_try, resistivity))))

# ---------------- Stillinger-Weber dynamics (eV, angstrom, fs) -------------
SW_E, SW_S, SW_A, SW_B = 2.1683, 2.0951, 7.049556277, 0.6022245584
SW_CUT, SW_LAM, SW_GAM = 1.8, 21.0, 1.2
N = 64
ACCEL = sc.e / sc.atomic_mass * 1e-10 / MASS_U
DIAG = np.arange(N)


def separations(pos, L):
    d = pos[None, :, :] - pos[:, None, :]
    d -= L * np.round(d / L)
    r2 = np.einsum("ijc,ijc->ij", d, d)
    r2[DIAG, DIAG] = 1e6
    return d, np.sqrt(r2)


def energy_forces(pos, L):
    d, r = separations(pos, L)
    u = d / r[:, :, None]
    x = np.minimum(r / SW_S, SW_CUT - 0.01)
    t = 1 / (x - SW_CUT)
    tail = np.exp(t)
    x4 = x**-4
    core = SW_A * (SW_B * x4 - 1)
    pair = SW_E * core * tail
    pair_slope = SW_E / SW_S * tail * (-4 * SW_A * SW_B * x4 / x - core * t**2)
    g = np.exp(SW_GAM * t)
    g_slope = -SW_GAM * t**2 * g / SW_S
    gu = g[:, :, None] * u
    s = g.sum(1)
    v = gu.sum(1)
    tensor = gu.transpose(0, 2, 1) @ u
    three = (tensor**2).sum() + 2 / 3 * (v**2).sum() + (s**2).sum() / 9
    three -= 16 / 9 * (g**2).sum()
    energy = 0.5 * pair.sum() + 0.5 * SW_E * SW_LAM * three
    tu = u @ tensor
    utu = (tu * u).sum(2)
    uv = (u @ v[:, :, None])[:, :, 0]
    radial = g_slope * (utu + 2 / 3 * uv + s[:, None] / 9 - 16 / 9 * g)
    gr = g / r
    radial = radial - gr * (2 * utu + 2 / 3 * uv)
    grad = (SW_E * SW_LAM * radial + 0.5 * pair_slope)[:, :, None] * u
    grad += SW_E * SW_LAM * gr[:, :, None] * (2 * tu + 2 / 3 * v[:, None, :])
    return energy, grad.sum(1) - grad.sum(0)


def box_length(density):
    return (N / number_density(density))**(1 / 3) * 1e10


def diamond(L):
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]]) / 4
    basis = np.vstack([fcc, fcc + 0.25])
    cells = np.array([[i, j, k] for i in (0, 1) for j in (0, 1)
                      for k in (0, 1)])
    return (cells[:, None, :] + basis[None]).reshape(-1, 3) * L / 2


rng = np.random.default_rng(7)


def run(pos, vel, L, temperature, steps, every=0, dt=1.5, friction=0.005):
    """Velocity Verlet with a Langevin bath; returns state and snapshots."""
    keep = np.exp(-friction * dt)
    kick = np.sqrt((1 - keep**2) * KB_EV * temperature * ACCEL)
    force = energy_forces(pos, L)[1]
    snapshots = []
    for step in range(1, steps + 1):
        vel = vel + 0.5 * dt * ACCEL * force
        pos = pos + dt * vel
        force = energy_forces(pos, L)[1]
        vel = vel + 0.5 * dt * ACCEL * force
        vel = keep * vel + kick * rng.standard_normal((N, 3))
        if every and step % every == 0:
            snapshots.append(pos.copy())
    return pos, vel, snapshots


L_sol, L_liq = box_length(rho_solid), box_length(rho_liquid)
ideal = diamond(L_sol)
assert abs(energy_forces(ideal, L_sol)[0] / N + 2 * SW_E) < 0.005
p, v0, _ = run(ideal, np.zeros((N, 3)), L_sol, T_MELT, 800)
_, _, solid_shots = run(p, v0, L_sol, T_MELT, 1000, every=100)
start = diamond(L_liq)
p, v0, _ = run(start, np.zeros((N, 3)), L_liq, 5000.0, 2000)
p, v0, _ = run(p, v0, L_liq, T_MELT, 1500)
_, _, liquid_shots = run(p, v0, L_liq, T_MELT, 1500, every=150)

# Forces against finite differences of the energy.
trial = liquid_shots[0]
analytic = energy_forces(trial, L_liq)[1]
for atom, axis in ((0, 0), (17, 1), (40, 2)):
    shift = np.zeros((N, 3))
    shift[atom, axis] = 1e-4
    slope = (energy_forces(trial + shift, L_liq)[0]
             - energy_forces(trial - shift, L_liq)[0]) / 2e-4
    assert abs(slope + analytic[atom, axis]) < 1e-4


def displacement(shots, origin):
    moves = [s - origin - (s - origin).mean(0) for s in shots]
    return np.sqrt(np.mean([(m**2).sum(1).mean() for m in moves]))


def coordination(shots, L):
    return np.mean([(separations(s, L)[1] < 3.1).sum() / N for s in shots])


move_sol = displacement(solid_shots, ideal)
move_liq = displacement(liquid_shots, start)
z_sol, z_liq = coordination(solid_shots, L_sol), coordination(liquid_shots, L_liq)
assert move_sol < 0.8 and move_liq > 2.0
assert abs(z_sol - 4) < 0.25 and z_liq > 4.6

# ---------------- sp3 tight binding on the same atoms ----------------
E_S, E_P = -5.25, 1.20
V_SS, V_SP, V_PPS, V_PPP = -1.82, 1.96, 3.06, -0.87
R0, RC, NC = 2.35, 3.67, 6.48


def hamiltonian(pos, L, cut=5.2):
    d, r = separations(pos, L)
    u = d / r[:, :, None]
    rs = np.minimum(r, cut)
    hop = (R0 / rs)**2 * np.exp(2 * ((R0 / RC)**NC - (rs / RC)**NC))
    hop = np.where(r < cut, hop, 0.0)
    H = np.zeros((N, 4, N, 4))
    H[:, 0, :, 0] = V_SS * hop
    for a in range(3):
        H[:, 0, :, a + 1] = V_SP * hop * u[:, :, a]
        H[:, a + 1, :, 0] = -V_SP * hop * u[:, :, a]
        for b in range(3):
            H[:, a + 1, :, b + 1] = hop * (
                u[:, :, a] * u[:, :, b] * (V_PPS - V_PPP) + (a == b) * V_PPP)
    H[DIAG, 0, DIAG, 0] = E_S
    for a in (1, 2, 3):
        H[DIAG, a, DIAG, a] = E_P
    return H, d


H_ideal = hamiltonian(ideal, L_sol, cut=3.0)[0].reshape(4 * N, 4 * N)
assert np.allclose(H_ideal, H_ideal.T)
top = np.linalg.eigvalsh(H_ideal)[2 * N - 1]
assert abs(top - (E_P - 4 / 3 * (V_PPS + 2 * V_PPP))) < 0.03
levels_ideal = np.linalg.eigvalsh(
    hamiltonian(ideal, L_sol)[0].reshape(4 * N, 4 * N))
gap_ideal = levels_ideal[2 * N] - levels_ideal[2 * N - 1]


def electronic(shots, L, photon_energies, width=0.2, window=0.3):
    """Mean level gap, states/eV/atom at mid-gap; then, for each snapshot,
    the broadened permittivity and the unbroadened Im eps near 1 eV, counted
    from the transitions between 0.75 and 1.25 eV. Only the zero wave vector of
    the box is sampled, so these values are not converged, least of all the
    crystal's count and the liquid/solid ratio; the scatter between snapshots
    does not cover this error."""
    gaps, dos, eps, counted = [], [], [], []
    upper = np.triu_indices(4 * N, 1)
    strength = 4 * sc.e / sc.epsilon_0 * 1e10 / (3 * L**3)
    for pos in shots:
        H, d = hamiltonian(pos, L)
        levels, states = np.linalg.eigh(H.reshape(4 * N, 4 * N))
        homo, lumo = levels[2 * N - 1], levels[2 * N]
        gaps.append(lumo - homo)
        near = abs(levels - (homo + lumo) / 2) < window
        dos.append(2 * near.sum() / (2 * window * N))
        kT = KB_EV * T_MELT
        mu = brentq(lambda m: expit((m - levels) / kT).sum() - 2 * N,
                    levels[0], levels[-1])
        f = expit((mu - levels) / kT)
        M2 = np.zeros((4 * N, 4 * N))
        for c in range(3):
            current = (H * d[:, None, :, None, c]).reshape(4 * N, 4 * N)
            M2 += (states.T @ current @ states)**2
        delta = (levels[None, :] - levels[:, None])[upper]
        delta = np.maximum(delta, 1e-9)
        weight = ((f[:, None] - f[None, :]) * M2)[upper] / delta
        eps.append([1 + strength * np.sum(
            weight / (delta**2 - (E + 1j * width)**2))
            for E in photon_energies])
        inside = abs(delta - 1.0) < 0.25
        counted.append(strength * np.pi / 2
                       * np.sum(weight[inside] / delta[inside]) / 0.5)
    return np.mean(gaps), np.mean(dos), np.array(eps), np.array(counted)


def standard_error(values):
    return np.std(values, ddof=1) / np.sqrt(len(values))


def clearly_larger(a, b):
    """Mean of a exceeds mean of b by three combined standard errors."""
    error = np.hypot(standard_error(a), standard_error(b))
    return np.mean(a) - np.mean(b) > 3 * error


photons = (1.0, E_probe)
gap_s, dos_s, eps_shots_s, absorb_s = electronic(solid_shots, L_sol, photons)
gap_l, dos_l, eps_shots_l, absorb_l = electronic(liquid_shots, L_liq, photons)
eps_s, eps_l = eps_shots_s.mean(0), eps_shots_l.mean(0)
R_shots_s = np.array([reflectivity(e) for e in eps_shots_s[:, 1]])
R_shots_l = np.array([reflectivity(e) for e in eps_shots_l[:, 1]])
assert gap_s > 0.5 and gap_l < gap_s / 3
assert dos_l > 0.1 and dos_l > 10 * dos_s
assert clearly_larger(absorb_l, absorb_s)
assert clearly_larger(R_shots_l, R_shots_s)

# ---------------- printed results ----------------
print(f"Inputs: densities {rho_solid}, {rho_liquid} g/cm3; "
      f"resistivity {resistivity} uohm cm; static eps {eps_static}")
show("Probe photon energy at 633 nm", E_probe, "eV")
show("Liquid valence density", n_liquid / 1e29, "1e23 cm^-3")
show("Plasma energy, solid", P_sol, "eV", 2)
show("Plasma energy, liquid", P_liq, "eV", 2)
show("Bonding-antibonding energy W, solid", W_sol, "eV", 2)
show("Collision energy G, liquid", G_liq, "eV", 2)
show("Collision time, liquid", HBAR_EV / G_liq * 1e15, "fs")
show("omega tau at probe", E_probe / G_liq)
show("Zero of Re eps, liquid", np.sqrt(P_liq**2 - G_liq**2), "eV", 2)
print(f"Sum-rule ratios, W=0 and W solid: {sum_ratios[0]:.6f}, {sum_ratios[1]:.6f}")
show("eps of solid oscillator", eps_sol.real, "", 2)
print(f"eps of Drude liquid: {eps_liq:.2f}")
print(f"Complex index of Drude liquid: {index_liq:.2f}")
show("R solid oscillator", R_sol)
show("R hot solid, n=4.5 k=0.5", R_hot)
show("R Drude liquid", R_liq)
show("R solid, only density changed", R_density)
show("R solid, only damping changed", R_damping)
show("R at solid density, W=0, liquid resistivity", R_gap)
for fraction, value in sweep:
    show(f"R liquid model with W at {fraction} of solid W", value)
show("Intensity penetration depth in liquid", depth, "nm", 2)
for d in (5.0, 10.0, 20.0):
    show(f"R of {d:.0f} nm melt on hot solid", film_formula(d))
print(f"Hot-solid inputs: gap {gap_hot} eV; masses {mass_e}, {mass_h}, {mass_opt}")
show("Thermal carriers in hot solid", n_thermal / 1e25, "1e19 cm^-3", 2)
show("Their shift of eps", eps_shift)
show("Carriers needed for Re eps=0 (order of magnitude)", n_needed / 1e27, "1e21 cm^-3", 2)
show("308 nm: R crystal, n=5.0 k=3.6", R_uv_sol)
show("308 nm: R Drude liquid", R_uv_liq)
print(f"R liquid at 60 and 90 uohm cm: {R_rho[0]:.3f}, {R_rho[1]:.3f}")
print(f"R liquid, 3 and 5 electrons/atom: {R_count[0]:.3f}, {R_count[1]:.3f}")
show("Free-electron mean free path", free_path, "nm")
show("Mean free path / penetration depth", free_path / depth)
print(f"Atomistic model: {N} atoms, thermostat for both phases at {T_MELT:.0f} K")
print(f"RMS displacement solid, liquid: {move_sol:.2f}, {move_liq:.2f} angstrom")
print(f"Neighbours within 3.1 angstrom solid, liquid: {z_sol:.2f}, {z_liq:.2f}")
show("Level gap, ideal crystal (model; too large for silicon)", gap_ideal, "eV", 2)
print(f"Mean level gap hot solid, liquid: {gap_s:.3f}, {gap_l:.3f} eV")
print(f"Mid-gap states solid, liquid: {dos_s:.3f}, {dos_l:.3f} per eV per atom")
show("Free-electron states at Fermi level", 6 / E_fermi, "per eV per atom")
print(f"Unbroadened Im eps near 1 eV, solid, one wave vector (not converged): {absorb_s.mean():.2f}"
      f" +- {standard_error(absorb_s):.2f}")
print(f"Unbroadened Im eps near 1 eV, liquid, one wave vector: {absorb_l.mean():.2f}"
      f" +- {standard_error(absorb_l):.2f}")
show("Liquid/solid ratio of these (not converged)", absorb_l.mean() / absorb_s.mean(), "", 1)
print(f"Broadened eps at 1 eV, solid, one wave vector (not converged): {eps_s[0]:.2f}")
print(f"Broadened eps at 1 eV, liquid: {eps_l[0]:.2f}")
print(f"Drude eps at 1 eV, liquid: {permittivity(1.0, P_liq, 0.0, G_liq):.2f}")
print(f"Atomistic eps at 633 nm, solid: {eps_s[1]:.2f}")
print(f"Atomistic eps at 633 nm, liquid: {eps_l[1]:.2f}")
print(f"Atomistic R at 633 nm, solid, one wave vector (+- snapshot scatter only): {R_shots_s.mean():.3f}"
      f" +- {standard_error(R_shots_s):.3f}")
print(f"Atomistic R at 633 nm, liquid, one wave vector (+- snapshot scatter only): {R_shots_l.mean():.3f}"
      f" +- {standard_error(R_shots_l):.3f}")
print("every check passed")
```

Running it gives:

```
Inputs: densities 2.33, 2.53 g/cm3; resistivity 75.0 uohm cm; static eps 11.7
Probe photon energy at 633 nm: 1.959 eV
Liquid valence density: 2.170 1e23 cm^-3
Plasma energy, solid: 16.60 eV
Plasma energy, liquid: 17.30 eV
Bonding-antibonding energy W, solid: 5.07 eV
Collision energy G, liquid: 3.02 eV
Collision time, liquid: 0.218 fs
omega tau at probe: 0.649
Zero of Re eps, liquid: 17.03 eV
Sum-rule ratios, W=0 and W solid: 1.000000, 1.000000
eps of solid oscillator: 13.57
eps of Drude liquid: -22.11+35.61j
Complex index of Drude liquid: 3.15+5.66j
R solid oscillator: 0.328
R hot solid, n=4.5 k=0.5: 0.410
R Drude liquid: 0.744
R solid, only density changed: 0.343
R solid, only damping changed: 0.325
R at solid density, W=0, liquid resistivity: 0.749
R liquid model with W at 0.75 of solid W: 0.460
R liquid model with W at 0.5 of solid W: 0.611
R liquid model with W at 0.25 of solid W: 0.717
Intensity penetration depth in liquid: 8.90 nm
R of 5 nm melt on hot solid: 0.555
R of 10 nm melt on hot solid: 0.650
R of 20 nm melt on hot solid: 0.733
Hot-solid inputs: gap 0.6 eV; masses 1.1, 0.9, 0.2
Thermal carriers in hot solid: 4.22 1e19 cm^-3
Their shift of eps: -0.076
Carriers needed for Re eps=0 (order of magnitude): 11.13 1e21 cm^-3
308 nm: R crystal, n=5.0 k=3.6: 0.592
308 nm: R Drude liquid: 0.712
R liquid at 60 and 90 uohm cm: 0.781, 0.712
R liquid, 3 and 5 electrons/atom: 0.762, 0.732
Free-electron mean free path: 0.469 nm
Mean free path / penetration depth: 0.053
Atomistic model: 64 atoms, thermostat for both phases at 1687 K
RMS displacement solid, liquid: 0.27, 8.24 angstrom
Neighbours within 3.1 angstrom solid, liquid: 4.00, 6.01
Level gap, ideal crystal (model; too large for silicon): 1.80 eV
Mean level gap hot solid, liquid: 1.181, 0.061 eV
Mid-gap states solid, liquid: 0.000, 0.510 per eV per atom
Free-electron states at Fermi level: 0.456 per eV per atom
Unbroadened Im eps near 1 eV, solid, one wave vector (not converged): 5.93 +- 1.47
Unbroadened Im eps near 1 eV, liquid, one wave vector: 55.09 +- 2.01
Liquid/solid ratio of these (not converged): 9.3
Broadened eps at 1 eV, solid, one wave vector (not converged): 20.62+6.32j
Broadened eps at 1 eV, liquid: 3.56+51.18j
Drude eps at 1 eV, liquid: -28.59+89.32j
Atomistic eps at 633 nm, solid: 11.52+5.55j
Atomistic eps at 633 nm, liquid: -4.69+25.48j
Atomistic R at 633 nm, solid, one wave vector (+- snapshot scatter only): 0.328 +- 0.003
Atomistic R at 633 nm, liquid, one wave vector (+- snapshot scatter only): 0.610 +- 0.008
every check passed
```
